**Numerical test of the U(n) relations and the total-spin formula**

For $n$ orthonormal orbitals shared by both spins, the operators $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$ obey $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$, and $S^2=(n+2)N/2-N^2/4-\tfrac12\sum_{pq}E_{pq}E_{qp}$. Here $a^\dagger_{p\sigma}$ creates an electron with spin $\sigma$ in orbital $p$, $N$ is the electron number, and spin is in units of $\hbar$. The program builds all operators as matrices on the full Fock space and forms $S^2$ independently from $S_x$, $S_y$ and $S_z$. It asserts the commutation relations for $n=1$ to 3 and the spin formula for $n=1$ to 4, together with the intermediate identities; the printed errors are zero. It also asserts, for $n=3$, that anti-Hermitian combinations of the $E_{pq}$ generate unitary orbital rotations. For three singly occupied orbitals with $M_S=\tfrac12$, the output shows $S^2$ eigenvalues of 0.75, 0.75 and 3.75. With $\beta$ orbitals rotated by 0.3 rad, generators built from the orbital pairs give 0 instead of the true $\langle S^2\rangle=0.0873$. With an orbital overlap of 0.4, $E_{11}$ and $E_{22}$ no longer commute.

## Numerical verification

```python
"""
Result under test, for n orthonormal spatial orbitals shared by both spins:
  [E_pq, E_rs] = delta_qr E_ps - delta_ps E_rq
  S^2 = (n+2) N/2 - N^2/4 - (1/2) C,   C = sum_pq E_pq E_qp
E_pq = sum_sigma a+_p,sigma a_q,sigma ; N = sum_p E_pp is the electron number.
W_st = sum_p a+_p,s a_p,t are orbital-summed spin operators (0 = alpha, 1 = beta).
Spin is in units of hbar. All operators are explicit matrices on the full Fock
space, and S^2 is always formed as Sx^2 + Sy^2 + Sz^2.
"""
import itertools
import numpy as np
from scipy.linalg import expm

TOL = 1e-11  # rounding error of products of small dense matrices


def close(x, y, tol=TOL):
    return np.max(np.abs(x - y)) < tol


def comm(x, y):
    return x @ y - y @ x


def annihilators(n):
    """Matrices a[p][spin]; the sign strings make different modes anticommute."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    modes = []
    for k in range(2 * n):
        m = np.eye(1)
        for j in range(2 * n):
            m = np.kron(m, sign if j < k else lower if j == k else np.eye(2))
        modes.append(m)
    return [[modes[2 * p + s] for s in (0, 1)] for p in range(n)]


def generators(a):
    n = len(a)
    return [[sum(a[p][s].T @ a[q][s] for s in (0, 1)) for q in range(n)]
            for p in range(n)]


def spin_sums(a):
    return [[sum(ap[s].T @ ap[t] for ap in a) for t in (0, 1)] for s in (0, 1)]


def spin_squared(a):
    """S^2 from its Cartesian components, each a sum of Pauli matrix elements."""
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]])]
    w = spin_sums(a)
    total = 0
    for m in pauli:
        component = sum(0.5 * m[s, t] * w[s][t] for s in (0, 1) for t in (0, 1))
        total = total + component @ component
    assert np.max(np.abs(total.imag)) < TOL
    return total.real


def casimir(e):
    n = len(e)
    return sum(e[p][q] @ e[q][p] for p in range(n) for q in range(n))


def s2_formula(e):
    n = len(e)
    num = sum(e[p][p] for p in range(n))
    return (n + 2) * num / 2 - num @ num / 4 - casimir(e) / 2


def unitary_relation_error(e):
    n = len(e)
    worst = 0.0
    for p, q, r, s in itertools.product(range(n), repeat=4):
        rhs = (q == r) * e[p][s] - (p == s) * e[r][q]
        worst = max(worst, np.max(np.abs(comm(e[p][q], e[r][s]) - rhs)))
    return worst


# Operator identities on the full Fock space
print("Largest matrix-element error of the commutation relations:")
for n in (1, 2, 3):
    a = annihilators(n)
    flat = [(p, s) for p in range(n) for s in (0, 1)]
    one = np.eye(4 ** n)
    for (p, s), (q, t) in itertools.product(flat, repeat=2):
        x, y = a[p][s], a[q][t]
        assert close(x @ y.T + y.T @ x, ((p, s) == (q, t)) * one)
        assert close(x @ y + y @ x, 0 * one)
    e, w = generators(a), spin_sums(a)
    for p, q in itertools.product(range(n), repeat=2):
        assert close(e[p][q].T, e[q][p])
        for r, s in flat:
            assert close(comm(e[p][q], a[r][s].T), (q == r) * a[p][s].T)
            assert close(comm(e[p][q], a[r][s]), -(p == r) * a[q][s])
        for s, t in itertools.product((0, 1), repeat=2):
            assert close(comm(e[p][q], w[s][t]), 0 * one)
    for t, s, r in itertools.product((0, 1), repeat=3):
        for p in range(n):
            assert close(comm(w[t][s], a[p][r]), -(t == r) * a[p][s])
    err = unitary_relation_error(e)
    assert err < TOL
    print(f"  n = {n}: {err:.1e} (dimensionless)")

print("Largest matrix-element error of the S^2 formula:")
for n in (1, 2, 3, 4):
    a = annihilators(n)
    e, w, s2 = generators(a), spin_sums(a), spin_squared(a)
    num = sum(e[p][p] for p in range(n))
    c = casimir(e)
    ww = sum(w[s][t] @ w[t][s] for s in (0, 1) for t in (0, 1))
    middle = sum(a[p][s].T @ (n * (s == t) * np.eye(4 ** n) - w[t][s]) @ a[p][t]
                 for p in range(n) for s in (0, 1) for t in (0, 1))
    assert close(c, middle)
    assert close(c, (n + 2) * num - ww)
    assert close(ww, num @ num / 2 + 2 * s2)
    for p, q in itertools.product(range(n), repeat=2):
        assert close(comm(c, e[p][q]), 0 * c)
        assert close(comm(s2, e[p][q]), 0 * c)
    err = np.max(np.abs(s2_formula(e) - s2))
    assert err < TOL
    print(f"  n = {n}: {err:.1e} hbar^2")

# Anti-Hermitian combinations generate unitary orbital rotations
n = 3
a = annihilators(n)
e, s2 = generators(a), spin_squared(a)
rng = np.random.default_rng(7)


def random_antihermitian():
    m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return 0.3 * (m - m.conj().T)


def represent(k):
    return sum(k[p, q] * e[p][q] for p in range(n) for q in range(n))


kappa, lam = random_antihermitian(), random_antihermitian()
assert close(comm(represent(kappa), represent(lam)), represent(comm(kappa, lam)))
big, small = expm(represent(kappa)), expm(kappa)
assert close(big @ big.conj().T, np.eye(4 ** n), 1e-10)
for p, s in itertools.product(range(n), (0, 1)):
    rotated = sum(small[q, p] * a[q][s].T for q in range(n))
    assert close(big @ a[p][s].T @ big.conj().T, rotated, 1e-10)

# Three singly occupied orbitals, M_S = 1/2
vacuum = np.zeros(4 ** n)
vacuum[0] = 1.0
patterns = [(0, 0, 1), (0, 1, 0), (1, 0, 0)]
basis = np.array([a[0][x].T @ a[1][y].T @ a[2][z].T @ vacuum
                  for x, y, z in patterns]).T
assert close(basis.T @ basis, np.eye(3))
num = sum(e[p][p] for p in range(n))
c = casimir(e)
electrons = (basis.T @ num @ basis)[0, 0]
first, second = (n + 2) * electrons / 2, electrons ** 2 / 4
c_block = basis.T @ c @ basis
s2_block = (first - second) * np.eye(3) - c_block / 2
assert close(s2_block, basis.T @ spin_squared(a) @ basis)
assert close(s2 @ basis, basis @ s2_block)  # the three determinants are closed
levels = np.linalg.eigvalsh(s2_block)
assert close(levels, np.array([0.75, 0.75, 3.75]))
print(f"Example: n = {n} orbitals, N = {electrons:.0f} electrons")
print(f"  (n+2)N/2 = {first:.2f}, N^2/4 = {second:.2f} (dimensionless)")
print("  basis order:", ", ".join("".join("ab"[s] for s in t) for t in patterns),
      "(a = alpha, b = beta)")
print("  matrix of C (dimensionless):")
for row in c_block:
    print("   ", " ".join(f"{round(v, 8) + 0.0:6.2f}" for v in row))
print("  matrix of S^2 (hbar^2):")
for row in s2_block:
    print("   ", " ".join(f"{round(v, 8) + 0.0:6.2f}" for v in row))
print("  eigenvalues of S^2 (hbar^2):", " ".join(f"{v:.2f}" for v in levels))

# C is one number in every sector of fixed electron number and total spin
print("Values of C for n = 3 (states counts all M_S components):")
counted = 0
for electrons in range(2 * n + 1):
    idx = np.where(np.abs(np.diag(num) - electrons) < 1e-9)[0]
    vals, vecs = np.linalg.eigh(s2[np.ix_(idx, idx)])
    spins = np.round(np.sqrt(np.maximum(vals, 0) + 0.25) - 0.5, 6)
    c_sector = c[np.ix_(idx, idx)]
    for spin in np.unique(spins):
        v = vecs[:, spins == spin]
        block = v.T @ c_sector @ v
        value = np.trace(block) / len(block)
        expected = (n + 2) * electrons - electrons ** 2 / 2 - 2 * spin * (spin + 1)
        assert close(block, expected * np.eye(len(block)), 1e-9)
        counted += len(block)
        print(f"  N = {electrons}, S = {abs(spin):.1f}: C = {abs(value):5.2f}, "
              f"states = {len(block)}")
assert counted == 4 ** n

# Different spatial orbitals for the two spins
angle = 0.3
a = annihilators(2)
co, si = np.cos(angle), np.sin(angle)
paired = [[a[0][0], co * a[0][1] + si * a[1][1]],
          [a[1][0], -si * a[0][1] + co * a[1][1]]]
e_paired = generators(paired)
assert unitary_relation_error(e_paired) < TOL
vac = np.zeros(16)
vac[0] = 1.0
state = paired[0][0].T @ paired[0][1].T @ vac
true_s2 = state @ spin_squared(a) @ state
wrong_s2 = state @ s2_formula(e_paired) @ state
assert abs(true_s2 - si ** 2) < TOL and abs(wrong_s2) < TOL
assert abs(state @ s2_formula(generators(a)) @ state - true_s2) < TOL
print(f"Beta orbitals rotated by {angle:.1f} rad, two electrons in the first pair:")
print(f"  true <S^2> = {true_s2:.4f} hbar^2")
print(f"  formula with paired generators = {abs(wrong_s2):.4f} hbar^2")

# Non-orthogonal orbitals: overlaps replace the Kronecker deltas
overlap = 0.4
height = np.sqrt(1 - overlap ** 2)
skew = [a[0], [overlap * a[0][s] + height * a[1][s] for s in (0, 1)]]
e_skew = generators(skew)
metric = np.array([[1.0, overlap], [overlap, 1.0]])
for p, q, r, s in itertools.product(range(2), repeat=4):
    rhs = metric[q, r] * e_skew[p][s] - metric[s, p] * e_skew[r][q]
    assert close(comm(e_skew[p][q], e_skew[r][s]), rhs)
defect = np.max(np.abs(comm(e_skew[0][0], e_skew[1][1])))
assert defect > 0.1
print(f"Orbital overlap {overlap:.1f}: largest element of [E_11, E_22] = "
      f"{defect:.4f} (dimensionless; zero if orthonormal)")

print("no test failed")
```

It prints:

```
Largest matrix-element error of the commutation relations:
  n = 1: 0.0e+00 (dimensionless)
  n = 2: 0.0e+00 (dimensionless)
  n = 3: 0.0e+00 (dimensionless)
Largest matrix-element error of the S^2 formula:
  n = 1: 0.0e+00 hbar^2
  n = 2: 0.0e+00 hbar^2
  n = 3: 0.0e+00 hbar^2
  n = 4: 0.0e+00 hbar^2
Example: n = 3 orbitals, N = 3 electrons
  (n+2)N/2 = 7.50, N^2/4 = 2.25 (dimensionless)
  basis order: aab, aba, baa (a = alpha, b = beta)
  matrix of C (dimensionless):
      7.00  -2.00  -2.00
     -2.00   7.00  -2.00
     -2.00  -2.00   7.00
  matrix of S^2 (hbar^2):
      1.75   1.00   1.00
      1.00   1.75   1.00
      1.00   1.00   1.75
  eigenvalues of S^2 (hbar^2): 0.75 0.75 3.75
Values of C for n = 3 (states counts all M_S components):
  N = 0, S = 0.0: C =  0.00, states = 1
  N = 1, S = 0.5: C =  3.00, states = 6
  N = 2, S = 0.0: C =  8.00, states = 6
  N = 2, S = 1.0: C =  4.00, states = 9
  N = 3, S = 0.5: C =  9.00, states = 16
  N = 3, S = 1.5: C =  3.00, states = 4
  N = 4, S = 0.0: C = 12.00, states = 6
  N = 4, S = 1.0: C =  8.00, states = 9
  N = 5, S = 0.5: C = 11.00, states = 6
  N = 6, S = 0.0: C = 12.00, states = 1
Beta orbitals rotated by 0.3 rad, two electrons in the first pair:
  true <S^2> = 0.0873 hbar^2
  formula with paired generators = 0.0000 hbar^2
Orbital overlap 0.4: largest element of [E_11, E_22] = 0.3666 (dimensionless; zero if orthonormal)
no test failed
```
